Williamson-Hall separation of size and microstrain, and its profile-shape bias

**1. Definitions and conventions**

A powder or polycrystalline reflection at Bragg angle θ is broadened by small crystallites, by a spread of lattice strain, and by the instrument. The Williamson-Hall method separates the first two through their different dependence on θ. It must assume how the three broadenings combine, and this depends on the shapes of the profiles.

Let λ be the wavelength, x = sin θ, and s = 2 sin θ/λ. The breadth β of a line is its integral breadth, area divided by peak height, on the 2θ scale in radians. The instrument alone gives a known breadth b, taken here as the same at all angles.

A crystallite is divided into columns perpendicular to the reflecting planes. If p(l) is the number distribution of column lengths l, the size is the volume-weighted mean

D = ∫l² p(l) dl / ∫l p(l) dl.

The microstrain ε is half the integral breadth of the distribution of the relative change e in plane spacing. The working quantities are

A = λ/D,  B = 4ε.

The model assumes kinematic diffraction, one wavelength, the same D and ε for every reflection, and a strain that is uniform within each column and independent of its length.

**2. Breadth from size and from strain**

Let u be the distance in s from the centre of a line. A column of length l scatters with amplitude ∫exp(2πiut)dt, taken from 0 to l. Its intensity is a double integral over positions t and t′. Collecting pairs with separation L = t − t′ gives

I_l(u) = ∫(l − |L|) exp(2πiuL) dL,  |L| < l.

Averaging over columns and dividing by the value at L = 0 gives the size Fourier coefficient

A_s(L) = ∫(l − |L|) p(l) dl / ∫l p(l) dl,

where the upper integral runs over l > |L|. The area of a line is proportional to its coefficient at L = 0, which is 1, and its height to the integral of the coefficient. The breadth in s is therefore 1/∫A_s dL. Since 2∫(l − L)dL from 0 to l equals l²,

∫A_s dL = ∫l² p dl / ∫l p dl = D.

The size breadth in s is 1/D for any distribution of columns. With D so defined, the Scherrer constant is 1. From ds = cos θ d(2θ)/λ, the angular breadth is

β_size = λ/(D cos θ) = A/cos θ.

For strain, a spacing d(1 + e) moves the line from s to s(1 − e), to first order in e. The strain distribution has breadth 2ε, so the line has breadth 2εs in s. Converting to angle,

β_strain = 2ε (2 sin θ/λ)(λ/cos θ) = 4ε tan θ = B tan θ.

A Gaussian strain distribution of standard deviation σ has height 1/(σ√(2π)). Its breadth is σ√(2π), so ε = σ√(π/2). A Lorentzian strain distribution has a divergent second moment; its ε is a breadth and cannot be converted to an rms strain.

**3. What the shapes mean physically**

Two derivatives of A_s give, for L > 0,

A_s″(L) = p(L) / ∫l p(l) dl ≥ 0.

For exponentially distributed columns, p(l) = exp(−l/a)/a, the mean length is a and A_s = exp(−|L|/a). Its integral is 2a, so D = 2a and A_s = exp(−2|L|/D). The transform of this function is a Lorentzian.

A Gaussian size profile would need A_s = exp(−πL²/D²), for which

A_s″ = (4π²L²/D⁴ − 2π/D²) A_s.

This is negative for L < D/√(2π), which would require negative numbers of short columns. No set of columns produces a purely Gaussian size profile. The all-Gaussian case below is an idealized limit that shows what the assumption does.

**4. How breadths combine**

Convolution of profiles multiplies their Fourier coefficients. Within one narrow line θ may be held fixed, so the rule applies on the 2θ scale, with conjugate variable t. A Lorentzian of breadth β_L has coefficient exp(−2β_L|t|), and a Gaussian of breadth β_G has exp(−πβ_G²t²). The integrals are 1/β_L and 1/β_G, as they must be. In a product of Lorentzian coefficients the β_L add; in a product of Gaussian coefficients the β_G² add.

For a Lorentzian convolved with a Gaussian, a Voigt profile,

1/β = 2∫exp(−2β_L t − πβ_G² t²) dt,  t from 0 to ∞.

Set k = β_L/(√π β_G). The exponent is then k² − (√π β_G t + k)². With v = √π β_G t + k and dt = dv/(√π β_G),

1/β = [2/(√π β_G)] exp(k²) ∫exp(−v²) dv,  v from k to ∞,

and therefore

β = β_G / [exp(k²) erfc(k)].

For k → 0 this tends to β_G. For large k, exp(k²)erfc(k) tends to 1/(√π k), and β tends to β_L.

If all three contributions are Lorentzian, β = A/cos θ + B tan θ + b. Multiplication by cos θ gives

(β − b) cos θ = A + Bx.  (LL)

If all three are Gaussian, the squares add, and

(β² − b²) cos² θ = A² + B²x².  (GG)

**5. The algorithm**

1. Obtain the integral breadth of each line. If a fit supplies the full width at half maximum, the conversion already assumes a shape. Setting 1/(1 + π²u²/β²) = 1/2 gives β/FWHM = π/2 = 1.571 for a Lorentzian. Setting exp(−πu²/β²) = 1/2 gives ½√(π/ln 2) = 1.064 for a Gaussian.
2. Remove the instrument: β_net = β − b, or β_net = √(β² − b²).
3. Fit by least squares, with equal weights, either β_net cos θ as a line in x, or its square as a line in x².
4. For the line in x, the intercept is A and the slope is B. For the line in x², they are A² and B². Report D = λ/A and ε = B/4. A negative or zero intercept gives no size.

The choices in steps 2 and 3 are independent. Two letters name them, instrument first: LG means linear subtraction of the instrument followed by a line in x².

A fifth analysis, V, takes the size profile as Lorentzian and the strain and instrument as Gaussian. It puts β_L = A/cos θ and β_G = √(B² tan² θ + b²) in the Voigt formula. Nonlinear least squares then finds the positive A and B that minimize the sum of (β_model/β − 1)².

**6. A lemma on fitted intercepts**

Let f(z) be strictly concave and fitted by a least-squares line at three or more distinct points z > 0. The residual r = f − line satisfies Σr = 0 and Σzr = 0. It is not zero at every point, because a strictly concave function meets a line at most twice. The first condition requires a change of sign. If there were just one change, at z₀, all nonzero terms of Σ(z − z₀)r would have the same sign, contradicting the two conditions. So r changes sign twice: it is positive between the crossings and negative outside them. The first crossing lies above the smallest data point, so r(0) < 0. The fitted intercept exceeds f(0).

For a strictly convex f the signs reverse, and the intercept is below f(0).

**7. Lorentzian truth, Gaussian analysis**

Write c = cos θ. If all profiles are Lorentzian, βc = A + Bx + bc. The GG analysis forms

(β² − b²)c² = (A + Bx + bc)² − b²c²
= A² + 2ABx + B²x² + 2Abc + 2Bbxc.

It fits this to a line in z = x². Let p_f and q_f be the intercept and slope of the least-squares line of a function f against z. Fitting is linear in f. The constant 1 has p = 1, q = 0, and x² has p = 0, q = 1. Hence

A_G² = A² + 2AB p_x + 2Ab p_c + 2Bb p_xc,
B_G² = B² + 2AB q_x + 2Ab q_c + 2Bb q_xc.

As functions of z, the three curves are x = √z, c = √(1 − z) and xc = √(z(1 − z)). Their second derivatives are −z^(−3/2)/4, −(1 − z)^(−3/2)/4 and −[z(1 − z)]^(−3/2)/4. All are negative, so the lemma gives p_x > 0, p_c > 1 and p_xc > 0. Therefore A_G > A: in this model the Gaussian analysis of Lorentzian data underestimates D for any set of three or more distinct angles.

The strain is less simple. Since x rises with z, q_x > 0; since c falls, q_c < 0. Without instrumental broadening only q_x remains, and ε is overestimated. With it, the formula fixes no general sign.

For b = 0 the relative errors depend on B/A and the choice of reflections:

D_G/D = 1/√(1 + 2(B/A)p_x),
ε_G/ε = √(1 + 2(A/B)q_x).

When size dominates, B/A → 0, D becomes correct while ε_G/ε grows as √(2Aq_x/B). When strain dominates, ε becomes correct while D_G/D falls towards zero. The weaker contribution takes the larger relative error in each limit.

**8. Gaussian truth, Lorentzian analysis**

Now βc = √(A² + B²x² + b²c²). With c² = 1 − x², the LL analysis fits a line in x to

F(x) = √(A² + b² + (B² − b²)x²) − b√(1 − x²).

The second derivative of √(C + Ex²) is CE/(C + Ex²)^(3/2), which is not negative when E ≥ 0. That of −b√(1 − x²) is b(1 − x²)^(−3/2). For b ≤ B and B > 0 their sum is positive, so F is strictly convex. The lemma, now in x, gives

A_L < F(0) = √(A² + b²) − b ≤ A.

The last step follows from A² + b² ≤ (A + b)². The Lorentzian analysis therefore overestimates D, or returns no positive intercept. The condition b ≤ B is sufficient; nothing is proved here for b > B.

For b = 0 the strain also has a definite error. The derivative F′ = B²x/√(A² + B²x²) is less than B. A least-squares slope is an average of the slopes between pairs of points, with weights (x_i − x_j)², and each pair slope equals F′ somewhere between the points. Thus B_L < B. With an instrument, F′ gains a positive term bx/√(1 − x²), and this argument no longer applies.

**9. Worked example: a polycrystalline GaAs film**

Take copper Kα₁ radiation, λ = 0.1541 nm, and the GaAs lattice parameter 0.565 nm, both rough values. The film has D = 40 nm and ε = 0.20 %, and the instrument b = 0.10° = 1.745 mrad. Then

A = 0.1541/40 = 3.853 mrad,
B = 4 × 0.0020 = 8.000 mrad.

The analysis uses the strong reflections 111, 220, 311, 400, 331, 422 and 440. The weak reflections 200, 222 and 420 are not used. The lines 511 and 333 coincide and are left out. For the 111 line x = 0.1541√3/(2 × 0.565) = 0.236 and cos θ = 0.972. If all profiles are Lorentzian,

β = (3.853 + 8.000 × 0.236)/0.972 + 1.745 = 7.65 mrad = 0.439°.

If all are Gaussian, the same three contributions, 3.96, 1.94 and 1.75 mrad, add in squares to 4.75 mrad, or 0.272°. At 440, where x = 0.771, the two breadths are 1.003° and 0.663°.

Two further truths are used. In "mixed", size is Lorentzian while strain and instrument are Gaussian. In "spheres", the grains are equal spheres of diameter d, again with Gaussian strain and instrument. For spheres A_s(L) is the common volume of a sphere and its copy displaced by L, divided by the sphere's volume. Two caps of height (d − L)/2 give

A_s = (d − L)²(2d + L)/(2d³) = 1 − 3L/(2d) + L³/(2d³).

Its integral over both signs of L is 2d(1 − 3/4 + 1/8) = 3d/4. Thus D = 40 nm means d = 53.3 nm.

The breadths of all four truths were computed by numerical integration of the product of Fourier coefficients, then analysed in the five ways. Each entry gives D in nm and ε in %; the true pair is 40; 0.20.

| Truth | LL | LG | GL | GG | V |
|---|---|---|---|---|---|
| all L | 40; 0.20 | 29; 0.28 | 27; 0.18 | 22; 0.28 | 25; 0.22 |
| all G | 124; 0.16 | 74; 0.19 | 54; 0.14 | 40; 0.20 | 49; 0.16 |
| mixed | 89; 0.19 | 53; 0.23 | 45; 0.17 | 33; 0.24 | 40; 0.20 |
| spheres | 125; 0.18 | 71; 0.21 | 54; 0.16 | 39; 0.22 | 48; 0.18 |

**10. Reading the bias**

For Lorentzian truth and GG analysis, the seven angles give p_x = 0.232, p_c = 1.016 and p_xc = 0.278. In units of mrad²,

A_G² = 14.8 + 14.3 + 13.7 + 7.8 = 50.6.

The terms stand in the order of the formula in section 7. Hence A_G = 7.11 mrad and D_G = 21.7 nm, 46 % too small. The slopes are q_x = 0.965, q_c = −0.619 and q_xc = 0.458, so

B_G² = 64.0 + 59.5 − 8.3 + 12.8 = 128.0.

This gives ε_G = 0.283 %, which is 41 % too large.

The table separates the two wrong assumptions. With Lorentzian truth, a wrong sample shape alone (LG) gives 29 nm, and a wrong instrument shape alone (GL) gives 27 nm. The two errors are similar in D but opposite in ε: 0.28 % and 0.18 %. With Gaussian truth, the wrong sample shape alone (GL) gives 54 nm and the wrong instrument shape alone (LG) gives 74 nm. Together they give 124 nm, three times the true size. The bound in section 8 requires more than 0.1541/0.002484 = 62 nm; the actual error is far beyond it.

In all four rows the LL and GG results enclose the true D and ε, or one of them equals the truth. This is a result for these parameters, not a theorem; for the mixed truth with other values of A, B and b, the true ε often lies outside the LL and GG values. The interval is wide for D, 33 to 89 nm in the mixed case, and narrower for ε, 0.19 to 0.24 %.

The size comes from an extrapolation. The smallest x is 0.236, and the intercept is read at x = 0, where the wrong line and the true curve separate. This accounts for only part of the size bias. A wrong instrument subtraction displaces the curve itself: at x = 0 it stands at A² + 2Ab for GG on Lorentzian truth and at √(A² + b²) − b for LL on Gaussian truth. These values alone would give 29 nm and 62 nm; the extrapolation takes them to 22 nm and 124 nm. None of this makes the size the less reliable result in every sample. Section 7 shows, for Lorentzian truth, GG analysis and b = 0, that the strain takes the larger relative error when size broadening dominates.

**11. Can the fit reveal the wrong shape?**

Define the misfit as the rms of β_model/β − 1 over the seven lines, for noise-free data. It is 2.1 % for GG on Lorentzian truth and 2.3 % for LL on Gaussian truth. For the mixed truth it is 1.5 % for LL and 0.8 % for GG.

Suppose each breadth has an independent random error of 2 %. With seven lines and two fitted parameters, noise alone leaves a residual of about 2 % × √(5/7) = 1.7 %. Adding 0.8 % in squares raises this to 1.9 %. These figures are for a fit that minimizes the relative residuals; the equal-weight GG fit leaves slightly more, about 1.75 % and 1.95 %. The change is too small to recognize reliably in one set of seven lines. Yet GG then gives 33 nm instead of 40 nm. A straight plot is weak evidence for the assumed shape.

The random error itself is smaller than this bias. In 200 simulated sets of mixed breadths with 2 % Gaussian noise, the V analysis gave standard deviations of 1.5 nm in D and 0.0065 % in ε. Error bars from scatter about the line do not contain the shape error.

The V analysis has its own shape error. For spheres it gives 48 nm, 20 % too large, with a misfit of 0.5 %. Here GG comes closer in size, at 39 nm, although its strain is 11 % too high. A Voigt model is correct when its component shapes are correct; it does not remove the need to know them. The shapes of the measured lines, including their tails, carry information that a list of breadths has lost.

**12. Comparison with a real film**

The chosen D and ε are rough values for a fine-grained film. For D = 400 nm, A would be 0.39 mrad, well below b, and the size would rest on a small difference between breadths. The following shifts are for the mixed truth under the V analysis, with all other settings fixed.

- An unstripped Kα₂ line, with a relative wavelength offset of roughly 0.25 % and half the Kα₁ intensity, raises ε from 0.20 to 0.25 % and leaves D near 40 nm. Here the doublet is treated as one peak, with breadth equal to its total area over its maximum. This is the largest strain error in this list.
- GaAs is elastically anisotropic. Rough stiffnesses C₁₁, C₁₂ and C₄₄ of 119, 54 and 59 GPa give Young moduli of 140 GPa along 111 and 85 GPa along 100. If the strain breadth follows the inverse modulus, with its mean over the seven lines held at 0.20 %, the fit gives 41 nm and 0.20 %. The shift is small, but the lines scatter about the model with a misfit of about 7 %, much larger than the shape misfits of section 11, so that the misfit would then say little about the shapes.
- Taking b 10 % too large gives 42 nm and 0.20 %.

Three other effects can be sized directly. For the all-Lorentzian 440 line, a window of ±2° misses 10 % of the area, and the integral breadth falls by the same fraction if the height and the background are right. Reading the background at the ends of the window would increase the loss. A temperature drift of 10 K, with a rough expansion coefficient of 6 × 10⁻⁶ per K, spreads the spacing over a range of up to 0.006 %. This is small beside the full strain breadth, 2ε = 0.40 %. Stacking faults on 0.8 % of the 111 planes have a mean separation of about 40 nm along the plane normal. This is a number mean and should not be equated with the volume-weighted D. For many reflecting planes, though not all, faults change the phase between the parts of a grain that they separate. They therefore broaden different reflections by different amounts. At this density they can lower the apparent D noticeably, so reading it as a grain dimension requires a fault model.

The assumption of equal D for all reflections can also fail for elongated grains. A scan that measures planes parallel to the film surface samples columns along the film normal. If the grains are elongated along a crystal axis, reflections from differently oriented planes select grains whose long axes are tilted differently from the normal, and D generally varies between them. Two orders of the same planes, such as 220 and 440, select the same grains and share one D. If all grains are elongated along the film normal itself, with the same distribution of lengths for every orientation, such a scan gives the same D for every reflection.
